# Why InGaAs grows indium-rich beside a wide mask: a program that tests the result

```python
"""
Why InGaAs grown by metal-organic epitaxy is indium-rich beside a mask.

Result under test: a species with small lam = D/k (vapour diffusivity over
surface reaction velocity) has the larger growth enhancement at a mask edge.
Hence In/Ga is raised there if lam_In < lam_Ga; far away it is slightly lowered.

Symbols (lengths in micrometres):
  W, a   mask width and half width;  H  thickness of the stagnant gas layer
  c      vapour concentration divided by its value at the top of the layer
  g      growth rate divided by the rate on an unmasked wafer;  h = g - 1
  s      lam*(g-1) on open crystal, continued harmonically over the mask
Two roads: a surface integral equation for h, and a finite-volume solution of
the original diffusion problem for c.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.special import spence
from scipy.optimize import brentq
from scipy import constants as const


def kernel_integral(t, H):
    """Integral from 0 to t of -(1/pi) ln tanh(pi|x|/(4H))."""
    u = np.pi * np.abs(t) / (4 * H)
    chi = 0.5 * (spence(-np.expm1(-2 * u)) - spence(1 + np.exp(-2 * u)))
    return np.sign(t) * 4 * H / np.pi**2 * (np.pi**2 / 8 - chi)


class Stripe:
    """Integral equation on the open crystal beside one symmetric mask."""

    def __init__(self, W, H, first, growth=1.06):
        self.a, self.H = W / 2, H
        sizes, total = [first], first
        while total < 7 * H:
            sizes.append(min(sizes[-1] * growth, 0.02 * H))
            total += sizes[-1]
        self.size = np.array(sizes)
        self.edges = self.a + np.concatenate(([0.0], np.cumsum(sizes)))
        self.mid = 0.5 * (self.edges[1:] + self.edges[:-1])
        self.K = self.panels(self.mid)
        self.source = self.mask_source(self.mid)

    def panels(self, x):
        x = np.atleast_1d(x)[:, None]
        right = kernel_integral(x - self.edges, self.H)
        left = kernel_integral(x + self.edges, self.H)
        return right[:, :-1] - right[:, 1:] + left[:, 1:] - left[:, :-1]

    def mask_source(self, x):
        return (kernel_integral(x + self.a, self.H)
                - kernel_integral(x - self.a, self.H))

    def solve(self, lam):
        return np.linalg.solve(self.K + lam * np.eye(len(self.mid)), self.source)

    def s(self, x, h):
        x = np.atleast_1d(np.asarray(x, float))
        return self.mask_source(x) - self.panels(x) @ h

    def g(self, distance, lam, h):
        return 1 + self.s(self.a + np.asarray(distance, float), h) / lam


def graded(first, growth, cap, total):
    sizes = [first]
    while sum(sizes) < total:
        sizes.append(min(sizes[-1] * growth, cap))
    return np.array(sizes) * total / sum(sizes)


def neighbour_matrix(conductance):
    n = len(conductance) + 1
    diagonal = np.zeros(n)
    diagonal[:-1] += conductance
    diagonal[1:] += conductance
    return sp.diags([-conductance, diagonal, -conductance], [-1, 0, 1])


def gas_solution(W, H, lam, first=0.5, gradient=0.0, T0=900.0, power=0.0):
    """Finite volumes; optional transport weight (T(z)/T0)**power."""
    a = W / 2
    left = graded(first, 1.08, 0.05 * H, a)[::-1]
    right = graded(first, 1.08, 0.05 * H, 4 * H)
    dx = np.concatenate((left, right))
    dz = graded(first, 1.08, 0.05 * H, H)
    x, z = np.cumsum(dx) - dx / 2, np.cumsum(dz) - dz / 2
    weight = ((T0 - gradient * z) / T0)**power
    half = dz / (2 * weight)
    Lx = neighbour_matrix(2 / (dx[1:] + dx[:-1]))
    Lz = neighbour_matrix(1 / (half[1:] + half[:-1]))
    is_open = x > a
    bottom = np.zeros((len(dx), len(dz)))
    bottom[is_open, 0] = dx[is_open] / (lam + half[0])
    top = np.zeros_like(bottom)
    top[:, -1] = dx / half[-1]
    A = (sp.kron(Lx, sp.diags(weight * dz)) + sp.kron(sp.diags(dx), Lz)
         + sp.diags((bottom + top).ravel()))
    c = spsolve(A.tocsc(), top.ravel()).reshape(bottom.shape)
    g = c[is_open, 0] / (lam + half[0]) * (lam + 2 * half.sum())
    return x, dx, is_open, c, g


def indium_fraction(field, g_in, g_ga):
    return field * g_in / (field * g_in + (1 - field) * g_ga)


# ---- rough typical inputs -------------------------------------------------
W, H = 100.0, 5000.0
lam_in, lam_ga = 20.0, 120.0
x_field, T_growth, torr = 0.53, 900.0, 150.0
a = W / 2
stripe = Stripe(W, H, first=3e-4)
h_in, h_ga = stripe.solve(lam_in), stripe.solve(lam_ga)

# ---- integral equation against the original gas problem --------------------
gas = {}
worst = 0.0
for lam, h in ((lam_in, h_in), (lam_ga, h_ga)):
    x, dx, is_open, c, g_fv = gas_solution(W, H, lam)
    gas[lam] = (x, dx, is_open, c, g_fv)
    for d in (2.0, 20.0, 100.0, 500.0):
        i = np.argmin(abs(x[is_open] - a - d))
        exact_place = x[is_open][i] - a
        excess = stripe.g(exact_place, lam, h)[0] - 1
        worst = max(worst, abs((g_fv[i] - 1) / excess - 1))
assert worst < 0.02, worst

# ---- budget of the excess, in a thin layer where much of it escapes ---------
budget = []
for lam in (lam_in, lam_ga):
    thin = Stripe(W, 100.0, first=0.01)
    deposited = 2 * np.sum(thin.solve(lam) * thin.size) / W
    x, dx, is_open, c, _ = gas_solution(W, 100.0, lam, first=0.3)
    from_mask = 2 * np.sum((1 - c[~is_open, 0]) * dx[~is_open]) / W
    assert abs(deposited / from_mask - 1) < 0.01, (deposited, from_mask)
    budget.append(deposited)
assert budget[0] > budget[1]
captured_in = 2 * np.sum(h_in * stripe.size) / W
captured_ga = 2 * np.sum(h_ga * stripe.size) / W
assert 1 > captured_in > captured_ga


def median_distance(h):
    total = np.concatenate(([0.0], np.cumsum(h * stripe.size)))
    return np.interp(total[-1] / 2, total, stripe.edges - a)


median_in, median_ga = median_distance(h_in), median_distance(h_ga)
assert median_in < median_ga

# ---- vapour ratio: its minimum lies on open crystal -------------------------
x, dx, is_open, c_in, _ = gas[lam_in]
ratio = c_in / gas[lam_ga][3]
ix, iz = np.unravel_index(np.argmin(ratio), ratio.shape)
assert iz == 0 and is_open[ix]

# ---- logarithmic slope of ln(In/Ga) at the edge -----------------------------
beta = 1 / lam_in - 1 / lam_ga


def log_ratio(d):
    return np.log(stripe.g(d, lam_in, h_in)[0] / stripe.g(d, lam_ga, h_ga)[0])


chord = [(log_ratio(d) - log_ratio(0.0)) / d for d in (0.003, 0.03)]
slope_change = chord[1] - chord[0]
slope_predicted = beta / np.pi * np.log(10)
assert chord[0] < chord[1] < 0
assert abs(slope_change / slope_predicted - 1) < 0.05, slope_change

# ---- wide-mask limit at and away from the edge ------------------------------
limit_error = []
for lam in (1.0, 0.1):
    deep = Stripe(W, 1e5, first=lam / 100)
    h = deep.solve(lam)
    g_limit = deep.g(0.0, lam, h)[0]
    limit_error.append(abs(g_limit / (0.5 * np.sqrt(np.pi * W / lam)) - 1))
assert limit_error[1] < 0.01 and limit_error[1] < limit_error[0], limit_error
g_away = deep.g(50.0, 0.1, h)[0]
assert abs(g_away / (100 / np.sqrt(100**2 - a**2)) - 1) < 0.01

# ---- edge enhancement falls with lam throughout a broad scan ----------------
for width, layer in ((10.0, H), (100.0, H), (1000.0, H), (100.0, 50.0)):
    trial = Stripe(width, layer, first=0.01, growth=1.08)
    edge = [trial.g(0.0, L, trial.solve(L))[0] for L in np.logspace(0, 3, 7)]
    assert np.all(np.diff(edge) < 0), (width, layer, edge)

# ---- far decay and crossover ------------------------------------------------
decay = []
for lam, h in ((lam_in, h_in), (lam_ga, h_ga)):
    i, j = (np.argmin(abs(stripe.mid - m * H)) for m in (2, 4))
    measured = np.log(h[i] / h[j]) / (stripe.mid[j] - stripe.mid[i]) * H
    root = brentq(lambda t: np.sin(t) + lam / H * t * np.cos(t), np.pi/2, np.pi)
    assert abs(measured / root - 1) < 0.004, (measured, root)
    decay.append(root)
assert decay[0] > decay[1]
near = stripe.mid < 4 * H
difference = (h_in - h_ga)[near]
changes = np.where(np.diff(np.sign(difference)) != 0)[0]
assert len(changes) == 1 and difference[0] > 0 > difference[-1]
i = changes[0]
crossing = stripe.mid[i] - a + (stripe.mid[i+1] - stripe.mid[i]) * (
    difference[i] / (difference[i] - difference[i+1]))
profile = indium_fraction(x_field, 1 + h_in, 1 + h_ga)
i_min = np.argmin(profile)

# ---- example ----------------------------------------------------------------
g_in, g_ga = stripe.g(0.0, lam_in, h_in)[0], stripe.g(0.0, lam_ga, h_ga)[0]
x_edge = indium_fraction(x_field, g_in, g_ga)
assert x_edge > x_field
s_in, s_ga = stripe.s(0.0, h_in)[0], stripe.s(0.0, h_ga)[0]
centre_ratio = (1 + s_in / lam_in) / (1 + s_ga / lam_ga)

print(f"Mask width W = {W:.0f} um; gas layer H = {H:.0f} um")
print(f"D/k: indium {lam_in:.0f} um, gallium {lam_ga:.0f} um")
print(f"Field In fraction {x_field:.2f}; {T_growth:.0f} K; {torr:.0f} Torr")
print(f"beta = {beta:.5f} per um")
print(f"Edge growth enhancement: In {g_in:.3f}, Ga {g_ga:.3f}")
print(f"Edge In/Ga relative to field = {g_in / g_ga:.3f}")
print(f"Vapour In/Ga at mask centre relative to field = {centre_ratio:.3f}")
print(f"Edge In fraction = {x_edge:.4f}")
for d in (2.0, 10.0, 50.0, 100.0, 200.0, 1000.0):
    gi, gg = stripe.g(d, lam_in, h_in)[0], stripe.g(d, lam_ga, h_ga)[0]
    print(f"At {d:.0f} um: g_In {gi:.4f}, g_Ga {gg:.4f}, "
          f"In fraction {indium_fraction(x_field, gi, gg):.4f}")
print(f"Composition equals field value at {crossing:.0f} um from edge")
print(f"Lowest In fraction {profile[i_min]:.4f} "
      f"at {stripe.mid[i_min] - a:.0f} um from edge")
print(f"Released flux captured: In {captured_in:.4f}, Ga {captured_ga:.4f}")
print(f"Median capture distance: In {median_in:.0f} um, Ga {median_ga:.0f} um")
print(f"Captured with H = 100 um: In {budget[0]:.3f}, Ga {budget[1]:.3f}")
print(f"Far decay kappa*H: In {decay[0]:.4f}, Ga {decay[1]:.4f}")
print(f"Largest gap of the two methods in g-1 = {100 * worst:.2f} %")
print(f"Edge log-slope change per decade: computed {slope_change:.5f}, "
      f"formula {slope_predicted:.5f} per um")
print(f"Wide-limit edge formula error: {100 * limit_error[0]:.2f} % at "
      f"D/k = W/100, {100 * limit_error[1]:.2f} % at W/1000")
for lam, name in ((lam_in, "In"), (lam_ga, "Ga")):
    print(f"Wide-limit formula used for {name} here: "
          f"{0.5 * np.sqrt(np.pi * W / lam):.3f}")
for width in (10.0, 30.0, 300.0):
    t = Stripe(width, H, first=0.01)
    gi = t.g(0.0, lam_in, t.solve(lam_in))[0]
    gg = t.g(0.0, lam_ga, t.solve(lam_ga))[0]
    print(f"W = {width:.0f} um: edge g_In {gi:.3f}, g_Ga {gg:.3f}, "
          f"In fraction {indium_fraction(x_field, gi, gg):.4f}")

# ---- size of neglected effects ----------------------------------------------
for layer in (2500.0, 10000.0):
    t = Stripe(W, layer, first=0.01)
    value = indium_fraction(x_field, t.g(0.0, lam_in, t.solve(lam_in))[0],
                            t.g(0.0, lam_ga, t.solve(lam_ga))[0])
    print(f"Edge In fraction with H = {layer:.0f} um: {value:.4f}")

gradient = 0.04  # K per um, rough
base = indium_fraction(x_field, gas[lam_in][4][0], gas[lam_ga][4][0])
print(f"Gas temperature gradient (rough) = {gradient * 1000:.0f} K/mm")
for thermal_factor in (0.0, 1.0):
    g_T = [gas_solution(W, H, lam, gradient=gradient, T0=T_growth,
                        power=0.75 - thermal_factor)[4][0]
           for lam in (lam_in, lam_ga)]
    shift = indium_fraction(x_field, *g_T) - base
    print(f"Edge In fraction shift, thermal diffusion factor "
          f"{thermal_factor:.0f}: {shift:+.5f}")

kT = const.k * T_growth
density = torr * const.torr / kT
diameter, mass_in, mass_h2 = 0.45e-9, 130 * const.atomic_mass, 2.016 * const.atomic_mass
reduced = mass_in * mass_h2 / (mass_in + mass_h2)
D = 3 / (8 * density * diameter**2) * np.sqrt(kT / (2 * np.pi * reduced))
speed = np.sqrt(8 * kT / (np.pi * mass_in))
k_in = D / (lam_in * 1e-6)
y = 4 * k_in / speed
sticking = y / (1 + y / 2)
assert 0 < sticking < 1
shear = 100.0  # per second, rough
print(f"Hard-sphere D (diameter {diameter * 1e9:.2f} nm) = {D * 1e4:.1f} cm2/s")
print(f"Indium reaction velocity = {k_in * 100:.0f} cm/s")
print(f"Implied indium sticking probability = {sticking:.2f}")
print(f"Persistence length 3D/v of indium species = {3e6 * D / speed:.1f} um")
print(f"Peclet number at shear {shear:.0f} 1/s: over W "
      f"{shear * (W * 1e-6)**2 / D:.4f}, over H {shear * (H * 1e-6)**2 / D:.2f}")
a_gaas, a_inas, a_inp = 0.5653, 0.6058, 0.5869  # nm, rounded
lattice = a_gaas + x_edge * (a_inas - a_gaas)
print(f"Lattice constants: GaAs {a_gaas}, InAs {a_inas}, InP {a_inp} nm")
print(f"Edge lattice mismatch to InP = {100 * (lattice / a_inp - 1):.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Mask width W = 100 um; gas layer H = 5000 um
D/k: indium 20 um, gallium 120 um
Field In fraction 0.53; 900 K; 150 Torr
beta = 0.04167 per um
Edge growth enhancement: In 2.432, Ga 1.450
Edge In/Ga relative to field = 1.677
Vapour In/Ga at mask centre relative to field = 2.439
Edge In fraction = 0.6542
At 2 um: g_In 2.1753, g_Ga 1.4160, In fraction 0.6340
At 10 um: g_In 1.7544, g_Ga 1.3431, In fraction 0.5956
At 50 um: g_In 1.2371, g_Ga 1.1921, In fraction 0.5392
At 100 um: g_In 1.1035, g_Ga 1.1184, In fraction 0.5267
At 200 um: g_In 1.0370, g_Ga 1.0594, In fraction 0.5247
At 1000 um: g_In 1.0020, g_Ga 1.0051, In fraction 0.5293
Composition equals field value at 77 um from edge
Lowest In fraction 0.5245 at 165 um from edge
Released flux captured: In 0.9854, Ga 0.9621
Median capture distance: In 42 um, Ga 123 um
Captured with H = 100 um: In 0.460, Ga 0.219
Far decay kappa*H: In 3.1291, Ga 3.0681
Largest gap of the two methods in g-1 = 0.42 %
Edge log-slope change per decade: computed 0.03045, formula 0.03054 per um
Wide-limit edge formula error: 2.09 % at D/k = W/100, 0.29 % at W/1000
Wide-limit formula used for In here: 1.982
Wide-limit formula used for Ga here: 0.809
W = 10 um: edge g_In 1.317, g_Ga 1.087, In fraction 0.5775
W = 30 um: edge g_In 1.665, g_Ga 1.194, In fraction 0.6112
W = 300 um: edge g_In 3.768, g_Ga 1.925, In fraction 0.6882
Edge In fraction with H = 2500 um: 0.6542
Edge In fraction with H = 10000 um: 0.6541
Gas temperature gradient (rough) = 40 K/mm
Edge In fraction shift, thermal diffusion factor 0: -0.00000
Edge In fraction shift, thermal diffusion factor 1: +0.00000
Hard-sphere D (diameter 0.45 nm) = 8.9 cm2/s
Indium reaction velocity = 4456 cm/s
Implied indium sticking probability = 0.38
Persistence length 3D/v of indium species = 7.0 um
Peclet number at shear 100 1/s: over W 0.0011, over H 2.81
Lattice constants: GaAs 0.5653, InAs 0.6058, InP 0.5869 nm
Edge lattice mismatch to InP = 0.83 %
ALL CHECKS PASSED
```
